# Capillary Pairing Threshold in a Periodic Array of Flexible Fins: test program

```python
"""Capillary pairing of a periodic array of flexible fins.

Result under test: with wetted sidewall area A held fixed, equal gaps D lose
static stability first in the alternating (pairing) mode, when the lumped fin
stiffness k falls below k_c = 8 gamma A cos(theta) / D^2.
Also tested: the trapped-volume threshold for tall columns (H >> D), the
critical finite disturbance, the largest tolerable gap mismatch, and the sizes
of some neglected effects. The trapped-volume values assume that a column can
rise as its gap narrows, so they do not hold for liquid pinned at the fin tops.
They also leave out meniscus shape and wall tilt, which at H = 4D lower the
isopropanol threshold by about 14 %.

gamma: surface tension, theta: contact angle, t, H, L: fin thickness, height,
length, E, nu: Young modulus and Poisson ratio of the fin.
Units: nm, nN; then N/m = nN/nm and GPa = nN/nm^2.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical values for porous low-k fins in a wet clean
young, poisson = 5.0, 0.25            # GPa, 1
t, D, H, L = 20.0, 20.0, 80.0, 1000.0  # nm
base_modulus = 150.0                  # GPa, plane-strain, silicon-like base
hamaker = 0.01                        # nN nm (1e-20 J)
liquids = {"water": (0.072, np.radians(30.0)),
           "isopropanol": (0.021, np.radians(10.0))}
plate_modulus = young / (1 - poisson**2)
area = H * L


def segment_area(d, theta):
    """Area between the contact-line chord and the circular meniscus."""
    R = d / (2 * np.cos(theta))
    return 2 * quad(lambda x: np.sqrt(R*R - x*x) - R*np.sin(theta),
                    0, d/2, epsabs=1e-11, epsrel=1e-11)[0]


def column_energy(d, volume, gamma, theta):
    """Surface energy per length of a column with given section area."""
    R = d / (2 * np.cos(theta))
    arc = 2 * quad(lambda x: R / np.sqrt(R*R - x*x), 0, d/2,
                   epsabs=1e-11, epsrel=1e-11)[0]
    contact_height = (volume + segment_area(d, theta)) / d
    return gamma * (arc - 2 * np.cos(theta) * contact_height)


def force_at_volume(d, volume, gamma, theta):
    step = 1e-3 * d
    return (column_energy(d + step, volume, gamma, theta)
            - column_energy(d - step, volume, gamma, theta)) / (2 * step)


def force_at_height(d, height, gamma, theta):
    volume = height * d - segment_area(d, theta)
    return force_at_volume(d, volume, gamma, theta)


# Gap force and its gradient from meniscus geometry
dd = 0.02
for gamma, theta in liquids.values():
    c = np.cos(theta)
    expected = 2*gamma*c*H/D + gamma*np.sin(theta)
    assert abs(force_at_height(D, H, gamma, theta)/expected - 1) < 1e-4
    slope_area = (force_at_height(D+dd, H, gamma, theta)
                  - force_at_height(D-dd, H, gamma, theta)) / (2*dd)
    assert abs(-slope_area / (2*gamma*c*H/D**2) - 1) < 1e-3
    slope_volume = (force_at_volume(D+dd, H*D, gamma, theta)
                    - force_at_volume(D-dd, H*D, gamma, theta)) / (2*dd)
    assert abs(-slope_volume / (4*gamma*c*H/D**2) - 1) < 1e-3

# Lumped stiffness: tip deflection under uniform pressure, from curvature
bending = plate_modulus * t**3 / 12
k = 2 * plate_modulus * L * t**3 / (3 * H**3)


def curvature(z):
    return (H - z)**2 / (2 * bending)


tip_bending = quad(lambda z: (H - z) * curvature(z), 0, H)[0]
tip_slope = quad(curvature, 0, H)[0]
assert abs(H * L / tip_bending / k - 1) < 1e-9


def critical_stiffness(gamma, theta):
    return 8 * gamma * area * np.cos(theta) / D**2


# Modes of a ring of fins from a finite-difference Jacobian
N = 8
gamma, theta = liquids["water"]


def ring_forces(u):
    gaps = D + np.roll(u, -1) - u
    pull = L * np.array([force_at_height(d, H, gamma, theta) for d in gaps])
    return -k * u + pull - np.roll(pull, 1)


stiffness_matrix = np.zeros((N, N))
for j in range(N):
    shift = np.zeros(N)
    shift[j] = dd
    stiffness_matrix[:, j] = -(ring_forces(shift)
                               - ring_forces(-shift)) / (2*dd)
stiffness_matrix = (stiffness_matrix + stiffness_matrix.T) / 2
mode_stiffness, modes = np.linalg.eigh(stiffness_matrix)
k_water = critical_stiffness(gamma, theta)
predicted = np.sort(k - k_water * np.sin(np.pi * np.arange(N) / N)**2)
assert np.allclose(mode_stiffness, predicted, atol=2e-3 * k_water)
softest = modes[:, 0]
assert np.all(softest * np.roll(softest, 1) < 0)
assert np.ptp(np.abs(softest)) < 1e-2

# Trapped volume in bending fins: energy Hessian, scaled to D = H = 1
trapped_factor = 1 + 8 / np.sqrt(60)
powers = np.array([2, 3, 4])


def column_heights_energy(a):
    total = 0.0
    for sign in (1, -1):
        def excess(h):
            return h + 2*sign*np.sum(a * h**(powers + 1)/(powers + 1)) - 1
        total -= brentq(excess, 0.5, 1.5, xtol=1e-15, rtol=1e-14)
    return total


s = 1e-3
unit = np.eye(3) * s
hessian = np.array([[(column_heights_energy(unit[i] + unit[j])
                      - column_heights_energy(unit[i] - unit[j])
                      - column_heights_energy(unit[j] - unit[i])
                      + column_heights_energy(-unit[i] - unit[j])) / (4*s*s)
                     for j in range(3)] for i in range(3)])
bend = np.array([[p*(p-1)*q*(q-1)/(p+q-3) for q in powers] for p in powers])
largest = eigh(-hessian, 2 * bend, eigvals_only=True)[-1]
# Fixed-height fins lose stability at load number 8; trapped ones at 4/largest
trapped_numeric = 8 / (4 / largest)
assert abs(trapped_numeric / trapped_factor - 1) < 1e-3

# Finite pairing and gap mismatch for isopropanol
gamma, theta = liquids["isopropanol"]
k_ipa = critical_stiffness(gamma, theta)
r = k_ipa / k
assert r < 1
u_star = D / 2 * np.sqrt(1 - r)
y_fold = np.sqrt((2 + r - np.sqrt(r*r + 8*r)) / 2)
mismatch = D * (y_fold - r * y_fold / (1 - y_fold**2))


def imbalance(x):
    return L * (force_at_height(D - 2*x, H, gamma, theta)
                - force_at_height(D + 2*x, H, gamma, theta))


u_numeric = brentq(lambda x: imbalance(x) - k*x, 0.05*D, 0.45*D)
assert abs(u_numeric / u_star - 1) < 1e-3
assert imbalance(0.9*u_star) < 0.9*k*u_star
assert imbalance(1.1*u_star) > 1.1*k*u_star
grid = np.linspace(0.02*D, 0.4*D, 150)
mismatch_numeric = max(2 * (x - imbalance(x)/k) for x in grid)
assert abs(mismatch_numeric / mismatch - 1) < 2e-3

# Neglected effects, as fractions
shear_modulus = young / (2 * (1 + poisson))
shear_factor = 5 / 6
shear = plate_modulus * t**2 / (3 * shear_factor * shear_modulus * H**2)
tip_shear = quad(lambda z: (H - z)/(shear_factor*shear_modulus*t), 0, H)[0]
assert abs(tip_shear / tip_bending / shear - 1) < 1e-9


def inner(x):
    return quad(lambda v: v * np.log(abs(x - v)), -0.5, x)[0] \
        + quad(lambda v: v * np.log(abs(x - v)), x, 0.5)[0]


# Mean rotation of an elastic half-plane under a linear stress strip
log_integral = quad(lambda x: x * inner(x), -0.5, 0.5, epsabs=1e-8)[0]
rotation = -2 / np.pi * 144 * log_integral
base_same = 6 / np.pi * t / H
tip_base = rotation * H**2 / 2 / (plate_modulus * t**2) * H
assert abs(tip_base / tip_bending / base_same - 1) < 1e-4
base_stiff = base_same * plate_modulus / base_modulus


def tilt_fraction(theta):
    return 2 / 3 * np.tan(theta) * D / H


def suction_with_tilt(u, gamma, theta):
    """Suction when both fin tops lean inward by u, from contact geometry."""
    lean = u * tip_slope / tip_bending
    down = np.array([np.sin(lean), -np.cos(lean)])
    tangent_y = -down[0]*np.sin(theta) + down[1]*np.cos(theta)
    return gamma * (-tangent_y) / ((D - 2*u) / 2)


for g, th in liquids.values():
    u = 1e-4
    rise = (suction_with_tilt(u, g, th) - suction_with_tilt(-u, g, th)) \
        / (2 * suction_with_tilt(0.0, g, th))
    assert abs(rise / (2*u/D) - 1 - tilt_fraction(th)) < 1e-5

print(f"fin modulus E = {young:.1f} GPa, Poisson ratio = {poisson:.2f}")
print(f"plane-strain modulus E' = {plate_modulus:.3f} GPa")
print(f"t = {t:.0f} nm, D = {D:.0f} nm, H = {H:.0f} nm, L = {L:.0f} nm")
print(f"wetted sidewall area A = {area:.0f} nm^2")
print(f"lumped fin stiffness k = {k:.2f} N/m")
print(f"trapped-volume factor, bending fins = {trapped_factor:.4f}")
print(f"same factor from energy Hessian = {trapped_numeric:.4f}")
for name, (g, th) in liquids.items():
    kc = critical_stiffness(g, th)
    Hc = (plate_modulus*t**3*D**2 / (12*g*np.cos(th)))**0.25
    tilt = tilt_fraction(th)
    vdw = hamaker / (2*np.pi*D**4) / (2*g*np.cos(th)/D**2)
    print(f"{name}: gamma = {g:.3f} N/m, theta = {np.degrees(th):.0f} deg")
    print(f"{name}: suction = {2000*g*np.cos(th)/D:.2f} MPa")
    print(f"{name}: k_c, fixed area = {kc:.2f} N/m")
    print(f"{name}: k/k_c, fixed area = {k/kc:.3f}")
    print(f"{name}: critical height, fixed area = {Hc:.1f} nm")
    print(f"{name}: k_c, trapped volume = {trapped_factor*kc:.2f} N/m")
    print(f"{name}: k/k_c, trapped volume = {k/kc/trapped_factor:.3f}")
    print(f"{name}: critical height, trapped volume = "
          f"{Hc/trapped_factor**0.25:.1f} nm")
    print(f"{name}: wall tilt raises k_c by {100*tilt:.1f} %")
    print(f"{name}: van der Waals / capillary gradient = {vdw:.1e}")
    for label, base in (("stiff base", base_stiff), ("low-k base", base_same)):
        corrected = k / kc / ((1 + tilt) * (1 + shear + base))
        print(f"{name}: corrected k/k_c, fixed area, {label} = "
              f"{corrected:.3f}")
print(f"water ring of {N}: softest mode stiffness = "
      f"{mode_stiffness[0]:.2f} N/m")
print(f"water ring: k - k_c = {k - k_water:.2f} N/m")
print(f"isopropanol: critical pairing displacement = {u_star:.2f} nm")
print(f"isopropanol: largest gap mismatch e = {mismatch:.2f} nm")
print(f"isopropanol: x at that limit = {y_fold*D/2:.2f} nm")
print(f"shear adds to fin compliance: {100*shear:.1f} %")
print(f"stiff base modulus (plane strain) = {base_modulus:.0f} GPa")
print(f"stiff base adds to compliance: {100*base_stiff:.1f} %")
print(f"low-k base adds to compliance: {100*base_same:.1f} %")
print(f"Hamaker constant used = {hamaker*1e-18:.0e} J")
print("tests ok")
```

Running it gives:

```
fin modulus E = 5.0 GPa, Poisson ratio = 0.25
plane-strain modulus E' = 5.333 GPa
t = 20 nm, D = 20 nm, H = 80 nm, L = 1000 nm
wetted sidewall area A = 80000 nm^2
lumped fin stiffness k = 55.56 N/m
trapped-volume factor, bending fins = 2.0328
same factor from energy Hessian = 2.0329
water: gamma = 0.072 N/m, theta = 30 deg
water: suction = 6.24 MPa
water: k_c, fixed area = 99.77 N/m
water: k/k_c, fixed area = 0.557
water: critical height, fixed area = 69.1 nm
water: k_c, trapped volume = 202.80 N/m
water: k/k_c, trapped volume = 0.274
water: critical height, trapped volume = 57.9 nm
water: wall tilt raises k_c by 9.6 %
water: van der Waals / capillary gradient = 3.2e-05
water: corrected k/k_c, fixed area, stiff base = 0.469
water: corrected k/k_c, fixed area, low-k base = 0.329
isopropanol: gamma = 0.021 N/m, theta = 10 deg
isopropanol: suction = 2.07 MPa
isopropanol: k_c, fixed area = 33.09 N/m
isopropanol: k/k_c, fixed area = 1.679
isopropanol: critical height, fixed area = 91.1 nm
isopropanol: k_c, trapped volume = 67.26 N/m
isopropanol: k/k_c, trapped volume = 0.826
isopropanol: critical height, trapped volume = 76.3 nm
isopropanol: wall tilt raises k_c by 2.9 %
isopropanol: van der Waals / capillary gradient = 9.6e-05
isopropanol: corrected k/k_c, fixed area, stiff base = 1.505
isopropanol: corrected k/k_c, fixed area, low-k base = 1.056
water ring of 8: softest mode stiffness = -44.21 N/m
water ring: k - k_c = -44.21 N/m
isopropanol: critical pairing displacement = 6.36 nm
isopropanol: largest gap mismatch e = 2.33 nm
isopropanol: x at that limit = 4.08 nm
shear adds to fin compliance: 6.7 %
stiff base modulus (plane strain) = 150 GPa
stiff base adds to compliance: 1.7 %
low-k base adds to compliance: 47.7 %
Hamaker constant used = 1e-20 J
tests ok
```
